# One-Phonon Spin-Lattice Relaxation of Kramers and Non-Kramers Ions: a numerical check

```python
"""
One-phonon (direct) spin-lattice relaxation in an isotropic Debye solid.
Result under test, for two levels split by hbar*omega:
  1/T1 = omega^3 coth(hbar omega/2kT) / (2 pi rho hbar)
         * { (|tr M|^2 + 2|M|^2)/(15 vl^5)
             + [ (3|M|^2 - |tr M|^2)/15 + |r|^2/6 ] / vt^5 }
M_ij : matrix element of the operator multiplying the strain eps_ij
r_k  : matrix element of i[H_cf, S_k], multiplying the rotation (curl u)_k/2
rho  : mass density;  vl, vt : longitudinal and transverse sound speeds
For hbar*omega << kT this gives B^2 T for a non-Kramers doublet with a
field-independent coupling, and B^4 T for a Kramers doublet.
Spin Hamiltonians are in cm^-1, rates in s^-1.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm

pi = np.pi
hbar, boltz = const.hbar, const.k
icm = const.h * const.c * 100.0                  # joule per cm^-1
mu_b = const.value('Bohr magneton') / icm        # cm^-1 per tesla
rng = np.random.default_rng(7)

# round model parameters
density, v_long, v_trans = 3000.0, 5000.0, 3000.0
atom_density = 6.0e28
g_factor, D_size, G_strain, E_rhombic = 2.0, 30.0, 100.0, 0.1
temp, field0 = 2.0, 0.5


def spin_matrices(s):
    m = np.arange(s, -s - 1, -1)
    up = np.diag(np.sqrt(s*(s + 1) - m[1:]*(m[1:] + 1)), 1).astype(complex)
    down = up.conj().T
    return np.array([(up + down)/2, (up - down)/2j, np.diag(m)])


def spontaneous_rate(M, r, omega, hb, rho, vl, vt):
    """Emission rate into the phonon vacuum."""
    trace2 = abs(np.trace(M))**2
    norm2 = np.sum(abs(M)**2)
    longitudinal = (trace2 + 2*norm2)/15
    transverse = (3*norm2 - trace2)/15 + np.sum(abs(r)**2)/6
    return omega**3/(2*pi*rho*hb)*(longitudinal/vl**5 + transverse/vt**5)


# ---- golden rule against exact one-phonon dynamics (hbar = 1, omega = 1)
n_modes, cutoff, golden = 1200, 2.0, 0.002
step = cutoff/n_modes
mode_freq = (np.arange(n_modes) + 0.5)*step
strength = golden/(2*pi)                         # g^2 * mode density at omega=1
ham = np.diag(np.concatenate(([1.0], mode_freq)))
ham[0, 1:] = ham[1:, 0] = np.sqrt(strength*mode_freq**3*step)
eig, vec = np.linalg.eigh(ham)


def survival(t):
    return abs(np.sum(vec[0]**2*np.exp(-1j*eig*t)))**2


dynamic_rate = np.log(survival(300.0)/survival(900.0))/600.0
assert abs(dynamic_rate/golden - 1) < 0.015      # level shift is below 1 percent

# ---- thermal average of emission plus absorption factors
for x in (0.2, 1.0, 4.0):
    number = np.arange(2000)
    weight = np.exp(-x*number)
    average = np.sum(weight*(2*number + 1))/np.sum(weight)
    assert abs(average*np.tanh(x/2) - 1) < 1e-10

# ---- explicit plane-wave sum in a periodic box of side 2 pi (hbar = rho = 1)
A = rng.normal(size=(3, 3)) + 1j*rng.normal(size=(3, 3))
M_test = (A + A.T)/2
r_test = rng.normal(size=3) + 1j*rng.normal(size=3)
axis = np.arange(-64, 65)
waves = np.stack(np.meshgrid(axis, axis, axis, indexing='ij'), -1).reshape(-1, 3)
length = np.sqrt(np.sum(waves**2, axis=1))
width, kT_box, volume = 0.6, 20.0, (2*pi)**3
worst_sum = 0.0
for omega in (30.0, 40.0, 60.0):
    for branch, speed in (('long', 5/3), ('trans', 1.0)):
        shell = abs(length - omega/speed) < 6*width
        q, ql = waves[shell].astype(float), length[shell]
        unit = q/ql[:, None]
        theta = np.arccos(np.clip(unit[:, 2], -1, 1))
        phi = np.arctan2(unit[:, 1], unit[:, 0])
        if branch == 'long':
            polarizations = [unit]
        else:
            polarizations = [
                np.stack([np.cos(theta)*np.cos(phi), np.cos(theta)*np.sin(phi),
                          -np.sin(theta)], -1),
                np.stack([-np.sin(phi), np.cos(phi), 0*phi], -1)]
        freq = speed*ql
        occupation = 1/np.expm1(freq/kT_box)
        delta = (np.exp(-(freq - omega)**2/(2*(width*speed)**2))
                 / (np.sqrt(2*pi)*width*speed))
        total = 0.0
        for e in polarizations:
            amp = np.sum((q @ M_test)*e, axis=1) + 0.5*np.cross(q, e) @ r_test
            total += np.sum(2*pi*abs(amp)**2/(2*volume*freq)
                            * (2*occupation + 1)*delta)
        vl, vt = (speed, np.inf) if branch == 'long' else (np.inf, speed)
        formula = (spontaneous_rate(M_test, r_test, omega, 1.0, 1.0, vl, vt)
                   / np.tanh(omega/(2*kT_box)))
        worst_sum = max(worst_sum, abs(total/formula - 1))
assert worst_sum < 0.006                         # finite width of the delta
del waves, length

# ---- time reversal in a generic Kramers doublet (spin 5/2, random operators)
S5 = spin_matrices(2.5)
reversal = expm(-1j*pi*S5[1])


def random_operator(parity):
    X = rng.normal(size=(6, 6)) + 1j*rng.normal(size=(6, 6))
    X = X + X.conj().T
    return (X + parity*reversal @ X.conj() @ reversal.conj().T)/2


H_even, V_even, V_odd = random_operator(1), random_operator(1), random_operator(-1)
direction = np.array([0.48, 0.60, 0.64])
Z = np.einsum('k,kab->ab', direction, S5)


def doublet_element(V, b):
    _, u = np.linalg.eigh(H_even + b*Z)
    return abs(u[:, 1].conj() @ V @ u[:, 0])


b_small = 1e-4
power_even = np.log2(doublet_element(V_even, 2*b_small)
                     / doublet_element(V_even, b_small))
power_odd = np.log2(doublet_element(V_odd, 2*b_small)
                    / doublet_element(V_odd, b_small))
assert abs(power_even - 1) < 0.01 and abs(power_odd) < 0.01
e0, u0 = np.linalg.eigh(H_even)
_, mix = np.linalg.eigh(u0[:, :2].conj().T @ Z @ u0[:, :2])
lower, upper = (u0[:, :2] @ mix).T
first_order = 0
for n in range(2, 6):
    ex = u0[:, n]
    first_order -= b_small*((upper.conj() @ Z @ ex)*(ex.conj() @ V_even @ lower)
                            + (upper.conj() @ V_even @ ex)*(ex.conj() @ Z @ lower)
                            )/(e0[n] - e0[0])
assert abs(abs(first_order)/doublet_element(V_even, b_small) - 1) < 5e-3


# ---- model ions: (spin, axial D, rhombic E, field direction)
non_kramers = (1.0, -D_size, 0.0, (0, 0, 1))
kramers = (1.5, D_size, 0.0, (1, 0, 0))
kramers_axial = (1.5, D_size, 0.0, (0, 0, 1))
split_ion = (1.0, -D_size, E_rhombic, (0, 0, 1))


def levels(ion, B):
    s, axial, rhombic, along = ion
    S = spin_matrices(s)
    one = np.eye(len(S[0]))
    crystal = axial*S[2] @ S[2] + rhombic*(S[0] @ S[0] - S[1] @ S[1])
    zeeman = g_factor*mu_b*B*np.einsum('k,kab->ab', np.array(along, float), S)
    energy, u = np.linalg.eigh(crystal + zeeman)
    strain = np.array([[G_strain*((S[i] @ S[j] + S[j] @ S[i])/2
                                  - (i == j)*s*(s + 1)/3*one)
                        for j in range(3)] for i in range(3)])
    turning = np.array([1j*(crystal @ S[k] - S[k] @ crystal) for k in range(3)])
    return energy, u.conj().T @ strain @ u, u.conj().T @ turning @ u


def pair_rate(data, hi, lo, rotation=True):
    energy, M, r = data
    omega = (energy[hi] - energy[lo])*icm/hbar
    base = spontaneous_rate(M[:, :, hi, lo]*icm, r[:, hi, lo]*icm*rotation,
                            omega, hbar, density, v_long, v_trans)
    return base, omega


def direct(ion, B, T, rotation=True):
    base, omega = pair_rate(levels(ion, B), 1, 0, rotation)
    return base/np.tanh(hbar*omega/(2*boltz*T))


def multilevel(ion, B, T):
    """Slowest decay rate of the populations of all levels."""
    data = levels(ion, B)
    size = len(data[0])
    K = np.zeros((size, size))
    for hi in range(size):
        for lo in range(hi):
            base, omega = pair_rate(data, hi, lo)
            n = 1/np.expm1(hbar*omega/(boltz*T))
            K[hi, hi] += base*(n + 1)
            K[lo, lo] += base*n
            K[hi, lo] = K[lo, hi] = -base*np.sqrt(n*(n + 1))
    return np.linalg.eigvalsh(K)[1]


def exponent(function, x):
    return np.log(function(1.01*x)/function(x/1.01))/(2*np.log(1.01))


# ---- closed forms of the couplings against diagonalization
beta, gap = g_factor*mu_b*field0, 2*D_size
en1, M1, r1 = levels(non_kramers, field0)
en3, M3, r3 = levels(kramers, field0)
norm_nk = np.sum(abs(M1[:, :, 1, 0])**2)
norm_k = np.sum(abs(M3[:, :, 1, 0])**2)
rot_k = np.sum(abs(r3[:, 1, 0])**2)
split_nk, split_k = en1[1] - en1[0], en3[1] - en3[0]
assert abs(norm_nk/G_strain**2 - 1) < 1e-10
assert np.sum(abs(r1[:, 1, 0])**2) < 1e-20
assert abs(norm_k/(9*G_strain**2*beta**2/gap**2) - 1) < 2e-3
assert abs(rot_k/(9*beta**2/4) - 1) < 2e-3
assert abs(split_nk/(2*beta) - 1) < 1e-10 and abs(split_k/(2*beta) - 1) < 2e-3
assert direct(kramers_axial, field0, temp) < 1e-12*direct(kramers, field0, temp)

# ---- high-temperature coefficients against the full rate at a small field
per_tesla = g_factor*mu_b*icm
common = (2*per_tesla/hbar)**2*2*boltz/hbar/(2*pi*density*hbar)
coef_nk = common*(G_strain*icm)**2*(2/v_long**5 + 3/v_trans**5)/15
ratio2 = (G_strain/gap)**2
coef_k = common*9*per_tesla**2*(2*ratio2/15/v_long**5
                                + (ratio2/5 + 1/24)/v_trans**5)
weak = 0.05
assert abs(direct(non_kramers, weak, temp)/(coef_nk*weak**2*temp) - 1) < 2e-3
assert abs(direct(kramers, weak, temp)/(coef_k*weak**4*temp) - 1) < 2e-3

# ---- exponents in field and temperature
cold = 0.05
hot_nk = exponent(lambda B: direct(non_kramers, B, temp), weak)
hot_k = exponent(lambda B: direct(kramers, B, temp), weak)
cold_nk = exponent(lambda B: direct(non_kramers, B, cold), field0)
cold_k = exponent(lambda B: direct(kramers, B, cold), field0)
t_nk = exponent(lambda T: direct(non_kramers, weak, T), temp)
t_k = exponent(lambda T: direct(kramers, weak, T), temp)
split_power = exponent(lambda B: direct(split_ion, B, temp), 0.005)
for found, expected in ((hot_nk, 2), (hot_k, 4), (cold_nk, 3), (cold_k, 5),
                        (t_nk, 1), (t_k, 1)):
    assert abs(found - expected) < 0.01
assert abs(split_power) < 0.05

# ---- two-level rate against the complete rate matrix
rate_nk, rate_k = direct(non_kramers, field0, temp), direct(kramers, field0, temp)
full_nk, full_k = (multilevel(non_kramers, field0, temp),
                   multilevel(kramers, field0, temp))
assert abs(full_nk/rate_nk - 1) < 1e-3 and abs(full_k/rate_k - 1) < 1e-3
warm = 6.0
warm_direct = direct(non_kramers, field0, warm)
warm_full = multilevel(non_kramers, field0, warm)
assert warm_full > 1.5*warm_direct               # Orbach relaxation has entered

omega0 = split_nk*icm/hbar
x_half = hbar*omega0/(2*boltz*temp)
debye = v_trans*(6*pi**2*atom_density)**(1/3)*hbar/icm
assert debye > gap + 1
rot_share = 1 - direct(kramers, field0, temp, rotation=False)/rate_k

print(f"density: {density:.0f} kg/m^3")
print(f"longitudinal, transverse speed: {v_long:.0f}, {v_trans:.0f} m/s")
print(f"atom number density: {atom_density:.1e} m^-3")
print(f"transverse Debye cutoff: {debye:.0f} cm^-1")
print(f"g factor: {g_factor:.1f}")
print(f"|D|: {D_size:.0f} cm^-1; strain constant G: {G_strain:.0f} cm^-1")
print(f"temperature: {temp:.1f} K; reference field: {field0:.2f} T")
print(f"Zeeman energy g mu_B B at reference field: {beta:.4f} cm^-1")
print(f"splitting, non-Kramers: {split_nk:.4f} cm^-1")
print(f"splitting, Kramers: {split_k:.4f} cm^-1")
print(f"angular frequency, non-Kramers: {omega0:.4e} rad/s")
print(f"transverse phonon wavelength: {2*pi*v_trans/omega0*1e9:.1f} nm")
print(f"hbar omega/2kT: {x_half:.4f}")
print(f"coth(hbar omega/2kT): {1/np.tanh(x_half):.4f}")
print(f"its high-temperature form 2kT/hbar omega: {1/x_half:.4f}")
print(f"|M|^2 non-Kramers: {norm_nk:.1f} cm^-2")
print(f"|M|^2 Kramers: {norm_k:.4f} cm^-2")
print(f"|r|^2 Kramers: {rot_k:.4f} cm^-2")
for B in (0.25, 0.5, 1.0):
    print(f"1/T1 at {B:.2f} T, non-Kramers: {direct(non_kramers, B, temp):.4e} s^-1")
    print(f"1/T1 at {B:.2f} T, Kramers: {direct(kramers, B, temp):.4e} s^-1")
print(f"T1 at reference field, non-Kramers: {1e6/rate_nk:.2f} microseconds")
print(f"T1 at reference field, Kramers: {1e3/rate_k:.2f} milliseconds")
print(f"rate ratio non-Kramers/Kramers: {rate_nk/rate_k:.1f}")
print(f"share of Kramers rate due to rotation: {100*rot_share:.2f} percent")
print(f"coefficient of B^2 T, non-Kramers: {coef_nk:.4e} s^-1 T^-2 K^-1")
print(f"coefficient of B^4 T, Kramers: {coef_k:.4e} s^-1 T^-4 K^-1")
print(f"field for high-temperature exponents: {weak:.2f} T")
print(f"field exponents, non-Kramers and Kramers: {hot_nk:.4f}, {hot_k:.4f}")
print(f"temperature exponents, same order: {t_nk:.4f}, {t_k:.4f}")
print(f"field exponents at {cold:.2f} K and {field0:.2f} T: {cold_nk:.4f}, {cold_k:.4f}")
print(f"rhombic constant E of the split doublet: {E_rhombic:.2f} cm^-1")
print(f"its field exponent at 0.005 T and {temp:.1f} K: {split_power:.4f}")
print(f"direct rate at {warm:.1f} K, non-Kramers: {warm_direct:.4e} s^-1")
print(f"all-level rate at {warm:.1f} K, non-Kramers: {warm_full:.4e} s^-1")
print(f"all-level/two-level - 1 at {temp:.1f} K, non-Kramers: {full_nk/rate_nk-1:.1e}")
print(f"exact dynamics/golden rule: {dynamic_rate/golden:.4f}")
print(f"largest deviation of plane-wave sum: {100*worst_sum:.2f} percent")
print(f"power of B in random time-even coupling: {power_even:.4f}")
print(f"power of B in random time-odd coupling: {power_odd:.4f}")
print("success")
```

It prints:

```
density: 3000 kg/m^3
longitudinal, transverse speed: 5000, 3000 m/s
atom number density: 6.0e+28 m^-3
transverse Debye cutoff: 243 cm^-1
g factor: 2.0
|D|: 30 cm^-1; strain constant G: 100 cm^-1
temperature: 2.0 K; reference field: 0.50 T
Zeeman energy g mu_B B at reference field: 0.4669 cm^-1
splitting, non-Kramers: 0.9337 cm^-1
splitting, Kramers: 0.9337 cm^-1
angular frequency, non-Kramers: 1.7588e+11 rad/s
transverse phonon wavelength: 107.2 nm
hbar omega/2kT: 0.3359
coth(hbar omega/2kT): 3.0886
its high-temperature form 2kT/hbar omega: 2.9775
|M|^2 non-Kramers: 10000.0 cm^-2
|M|^2 Kramers: 5.4487 cm^-2
|r|^2 Kramers: 0.4904 cm^-2
1/T1 at 0.25 T, non-Kramers: 7.0251e+03 s^-1
1/T1 at 0.25 T, Kramers: 1.0252e+00 s^-1
1/T1 at 0.50 T, non-Kramers: 2.8878e+04 s^-1
1/T1 at 0.50 T, Kramers: 1.6855e+01 s^-1
1/T1 at 1.00 T, non-Kramers: 1.2762e+05 s^-1
1/T1 at 1.00 T, Kramers: 2.9781e+02 s^-1
T1 at reference field, non-Kramers: 34.63 microseconds
T1 at reference field, Kramers: 59.33 milliseconds
rate ratio non-Kramers/Kramers: 1713.3
share of Kramers rate due to rotation: 6.66 percent
coefficient of B^2 T, non-Kramers: 5.5679e+04 s^-1 T^-2 K^-1
coefficient of B^4 T, Kramers: 1.3001e+02 s^-1 T^-4 K^-1
field for high-temperature exponents: 0.05 T
field exponents, non-Kramers and Kramers: 2.0008, 4.0007
temperature exponents, same order: 0.9992, 0.9992
field exponents at 0.05 K and 0.50 T: 3.0000, 4.9996
rhombic constant E of the split doublet: 0.10 cm^-1
its field exponent at 0.005 T and 2.0 K: 0.0087
direct rate at 6.0 K, non-Kramers: 8.3867e+04 s^-1
all-level rate at 6.0 K, non-Kramers: 2.1769e+05 s^-1
all-level/two-level - 1 at 2.0 K, non-Kramers: 2.7e-06
exact dynamics/golden rule: 0.9924
largest deviation of plane-wave sum: 0.19 percent
power of B in random time-even coupling: 1.0000
power of B in random time-odd coupling: -0.0000
success
```
